# How Mayadas-Shatzkes grain-boundary scattering collimates the current: a numerical check

```python
# Result under test: boundary scattering with the Mayadas-Shatzkes rate
#   1/tau*(mu) = (1/tau) (1 + alpha/mu),  mu = |cos(angle to current)|,
# raises the current-weighted mean of mu from 3/4 (alpha = 0)
# to 4/5 (alpha -> infinity), with mean = 3/(4 g) - alpha,
# where g is the conductivity divided by its boundary-free value.
# l: bulk mean free path, D: grain length, s: barrier strength/(hbar v_F),
# R, T: reflection and transmission probabilities of one boundary.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy import constants as const


def integral(f):
    return quad(f, 0, 1, epsabs=0, epsrel=1e-11, limit=200)[0]


def moments(weight):
    """Conductivity ratio and mean cosine for a current weight."""
    total = integral(weight)
    return 3 * total, integral(lambda m: m * weight(m)) / total


def ms_weight(alpha):
    return lambda m: m**3 / (m + alpha)


def g_closed(a):
    return 1 - 1.5 * a + 3 * a**2 - 3 * a**3 * np.log1p(1 / a)


def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def grain_row(ratio, reflection, cells=40, n=48):
    """Boltzmann equation in a periodic row of grains, ratio = D/l.

    Bulk collisions conserve particle number at every position; the
    left-moving solution is minus the mirror image of the right-moving one.
    """
    mu, w = gauss01(n)
    flip = 1 - 2 * reflection(mu)
    step = ratio / cells / mu
    decay, gain = np.exp(-step), -np.expm1(-step)
    phi = np.zeros(cells)
    for _ in range(2000):
        source = mu[None, :] + phi[:, None]
        end = np.zeros(n)
        for q in source:
            end = decay * end + gain * q
        edge = [flip * end / (1 - flip * decay**cells)]
        for q in source:
            edge.append(decay * edge[-1] + gain * q)
        edge = np.array(edge)
        cell = source + (edge[:-1] - source) * gain / step
        density = cell @ w
        new = 0.5 * (density - density[::-1])
        change = np.max(np.abs(new - phi))
        phi = new
        if change < 1e-12:
            break
    else:
        raise AssertionError("grain solver did not converge")
    flux = (edge + edge[::-1]) @ (w * mu)
    assert np.ptp(flux) < 1e-8 * np.mean(flux)
    current = w * mu * cell.mean(axis=0)
    return 3 * current.sum(), (current @ mu) / current.sum()


def film(alpha, thickness_over_l, n=80):
    """Film with diffuse surfaces plus Mayadas-Shatzkes boundaries."""
    mu, w = gauss01(n)
    t, wt = gauss01(n)
    mu_z = np.sqrt(1 - mu[:, None]**2) * np.sin(np.pi * t / 2)[None, :]
    path = mu_z / (1 + alpha / mu[:, None])
    x = path / thickness_over_l
    keep = (1 - x * (-np.expm1(-1 / x))) @ wt
    current = w * mu**3 / (mu + alpha) * keep
    return 3 * current.sum(), (current @ mu) / current.sum()


# Reflection law of a delta barrier, from a thin square barrier
# (units hbar = m = k_F = 1, so the barrier area equals s).
s_test, width = 0.5, 1e-3
for k in (1.0, 0.6, 0.3):
    height = s_test / width
    generator = np.array([[0, 1], [2 * height - k**2, 0]])
    psi, slope = expm(-generator * width) @ np.array([1, 1j * k])
    reflected = (psi - slope / (1j * k)) / 2
    incident = (psi + slope / (1j * k)) / 2
    assert abs(abs(incident)**2 - abs(reflected)**2 - 1) < 1e-8
    assert abs(abs(reflected)**2 / (s_test / k)**2 - 1) < 5e-3

# Closed form, and its link between mean cosine and conductivity.
for a in (0.01, 0.3, 1.0, 5.0, 20.0):
    g, c = moments(ms_weight(a))
    assert abs(g - g_closed(a)) < 1e-9
    assert abs(c - (0.75 / g_closed(a) - a)) < 1e-6

# End values, approach to them, and steady rise.
c_zero = moments(lambda m: m**2)[1]
c_large = moments(ms_weight(1e6))[1]
assert abs(c_zero - 3 / 4) < 1e-10 and abs(c_large - 4 / 5) < 1e-6
a = 1e-3
slope_small = (moments(ms_weight(a))[1] - 0.75) / a
assert abs(slope_small - (1 / 8 - 9 * a / 16)) < 1e-4
a = 1e3
gap_large = (0.8 - moments(ms_weight(a))[1]) * a
assert abs(gap_large - 2 / 75) < 1e-4
scan = [moments(ms_weight(a))[1] for a in np.logspace(-3, 3, 40)]
assert np.all(np.diff(scan) > 0) and 0.75 < scan[0] and scan[-1] < 0.8
for a in (0.2, 1.0, 4.0):
    h = 1e-4 * a
    numeric = (moments(ms_weight(a + h))[1]
               - moments(ms_weight(a - h))[1]) / (2 * h)
    weight = ms_weight(a)
    norm = integral(weight)
    mean_mu = integral(lambda m: m * weight(m)) / norm
    mean_inv = integral(lambda m: weight(m) / (m + a)) / norm
    mean_both = integral(lambda m: m * weight(m) / (m + a)) / norm
    assert abs(numeric + mean_both - mean_mu * mean_inv) < 1e-6

# Short grains: explicit reflections must reproduce the effective rate.
short = 0.005
short_rows = []
for a in (1.0, 20.0):
    s2 = a * short / 2
    g_row, c_row = grain_row(short, lambda m: s2 / (s2 + m**2))
    g_ms, c_ms = moments(ms_weight(a))
    assert abs(g_row / g_ms - 1) < 2e-3 and abs(c_row - c_ms) < 1e-3
    short_rows.append((a, g_row, g_ms, c_row, c_ms))

# Reflection independent of angle: the mean cosine must fall instead.
beta = 10.0
odds = beta * short / 2
g_flat, c_flat = grain_row(short, lambda m: odds / (1 + odds) + 0 * m)
g_exp, c_exp = moments(lambda m: m**2 / (1 + beta * m))
assert abs(g_flat / g_exp - 1) < 2e-3 and abs(c_flat - c_exp) < 1e-3
assert c_flat < 0.75
c_flat_limit = moments(lambda m: m**2 / (1 + 1e6 * m))[1]
assert abs(c_flat_limit - 2 / 3) < 1e-4

# Worked example: round parameters of a fine-grained interconnect line.
l_nm, D_nm, r, v_F, film_nm, temp = 40.0, 20.0, 0.2, 1.5e6, 40.0, 300.0
s2 = r / (1 - r)
alpha = 2 * l_nm / D_nm * s2
g, c = moments(ms_weight(alpha))
k_F = const.m_e * v_F / const.hbar
density = k_F**3 / (3 * np.pi**2)
rho0 = const.m_e * v_F / (density * const.e**2 * l_nm * 1e-9) * 1e8
strength = np.sqrt(s2) * const.hbar * v_F / const.e * 1e9
E_F = const.m_e * v_F**2 / 2 / const.e


def cone_share(weight):
    edge = np.cos(np.pi / 6)
    return quad(weight, edge, 1)[0] / integral(weight)


share0 = cone_share(lambda m: m**2)
share = cone_share(ms_weight(alpha))
share_inf = cone_share(lambda m: m**3)
assert share0 < share < share_inf

# Estimates of neglected effects. The film has only two diffuse surfaces.
# A line also has side walls, and if it is narrow enough, grain boundaries
# can lower its mean cosine instead of raising it.
g_fin, c_fin = grain_row(D_nm / l_nm, lambda m: s2 / (s2 + m**2))
g_fine, c_fine = grain_row(D_nm / l_nm, lambda m: s2 / (s2 + m**2),
                           cells=80, n=80)
assert abs(g_fin - g_fine) < 1e-3 and abs(c_fin - c_fine) < 1e-3
assert abs(film(0.0, 50.0)[0] - (1 - 3 / (8 * 50))) < 1e-4
g_film0, c_film0 = film(0.0, film_nm / l_nm)
g_film, c_film = film(alpha, film_nm / l_nm)

# Coherent pairs of boundaries: R/T of a pair is averaged over the phase,
# as for pairs of different spacing met in series. Averaging T instead
# gives back the incoherent result, so the shift depends on this choice.
phase = np.linspace(0, 2 * np.pi, 400, endpoint=False)
pair = np.mean(abs(1 - r * np.exp(1j * phase))**2) / (1 - r)**2 - 1
excess = pair / (2 * s2) - 1
assert abs(excess - s2) < 1e-10
g_coh, c_coh = moments(
    lambda m: m**5 / (m**3 + alpha * (m**2 + s2)))


def skewed_mean(weight, v_ratio=0.9):
    """Mean true cosine when transverse velocity is scaled by v_ratio."""
    def cosine(m):
        return m / np.sqrt(m**2 + v_ratio**2 * (1 - m**2))
    return integral(lambda m: cosine(m) * weight(m)) / integral(weight)


skew0 = skewed_mean(lambda m: m**2)
skew = skewed_mean(ms_weight(alpha))

print(f"mean cosine, alpha = 0: {c_zero:.6f}")
print(f"mean cosine, alpha = 1e6: {c_large:.6f}")
print(f"(mean - 3/4)/alpha at alpha = 0.001: {slope_small:.5f}")
print(f"(4/5 - mean)*alpha at alpha = 1000: {gap_large:.5f}")
for a in (0.1, 0.5, 2.0, 10.0):
    ga, ca = moments(ms_weight(a))
    print(f"alpha = {a:g}: g = {ga:.4f}, mean cosine = {ca:.4f}")
print(f"short-grain solver, D/l = {short:g}")
for a, gr, gm, cr, cm in short_rows:
    print(f"  alpha = {a:g}: g solver {gr:.5f}, formula {gm:.5f}")
    print(f"  alpha = {a:g}: mean solver {cr:.5f}, formula {cm:.5f}")
print(f"angle-independent R, beta = {beta:g}: mean solver {c_flat:.5f}")
print(f"angle-independent R, beta = {beta:g}: mean formula {c_exp:.5f}")
print(f"angle-independent R, beta = 1e6: mean {c_flat_limit:.5f}")
print(f"example: l = {l_nm:g} nm, D = {D_nm:g} nm, r = {r:g}")
print(f"Fermi velocity: {v_F:.2e} m/s")
print(f"r/(1-r) = s^2: {s2:.4f}")
print(f"barrier strength S: {strength:.3f} eV nm")
print(f"alpha: {alpha:.4f}")
print(f"conductivity ratio g: {g:.5f}")
print(f"resistivity without boundaries: {rho0:.3f} uOhm cm")
print(f"resistivity with boundaries: {rho0 / g:.3f} uOhm cm")
print(f"mean cosine: {c:.5f}")
print(f"part of the rise from 3/4 to 4/5: {(c - .75) / .05:.3f}")
print(f"current within 30 deg, alpha = 0: {100 * share0:.2f} %")
print(f"current within 30 deg, example: {100 * share:.2f} %")
print(f"current within 30 deg, strong limit: {100 * share_inf:.2f} %")
print(f"finite grain D/l = {D_nm / l_nm:g}: g {g_fine:.4f}")
print(f"finite grain D/l = {D_nm / l_nm:g}: mean cosine {c_fine:.4f}")
print(f"diffuse {film_nm:g} nm film, no boundaries: g {g_film0:.4f}")
print(f"same film, no boundaries: mean cosine {c_film0:.4f}")
print(f"same film with boundaries: g {g_film:.4f}")
print(f"same film with boundaries: mean cosine {c_film:.4f}")
print(f"coherent pair, excess of phase-averaged R/T at mu = 1: {100 * excess:.1f} %")
print(f"coherent pairs, phase-averaged R/T: g {g_coh:.4f}, mean {c_coh:.4f}")
print(f"transverse velocity x 0.9, alpha = 0: mean {skew0:.4f}")
print(f"transverse velocity x 0.9, example: mean {skew:.4f}")
print(f"Fermi energy: {E_F:.2f} eV")
print(f"kT/E_F at {temp:g} K: {const.k * temp / const.e / E_F:.5f}")
print("success")
```

It prints:

```
mean cosine, alpha = 0: 0.750000
mean cosine, alpha = 1e6: 0.800000
(mean - 3/4)/alpha at alpha = 0.001: 0.12445
(4/5 - mean)*alpha at alpha = 1000: 0.02665
alpha = 0.1: g = 0.8728, mean cosine = 0.7593
alpha = 0.5: g = 0.5880, mean cosine = 0.7755
alpha = 2: g = 0.2688, mean cosine = 0.7898
alpha = 10: g = 0.0695, mean cosine = 0.7975
short-grain solver, D/l = 0.005
  alpha = 1: g solver 0.42056, formula 0.42056
  alpha = 1: mean solver 0.78334, formula 0.78334
  alpha = 20: g solver 0.03606, formula 0.03606
  alpha = 20: mean solver 0.79871, formula 0.79871
angle-independent R, beta = 10: mean solver 0.68620
angle-independent R, beta = 10: mean formula 0.68620
angle-independent R, beta = 1e6: mean 0.66667
example: l = 40 nm, D = 20 nm, r = 0.2
Fermi velocity: 1.50e+06 m/s
r/(1-r) = s^2: 0.2500
barrier strength S: 0.494 eV nm
alpha: 1.0000
conductivity ratio g: 0.42056
resistivity without boundaries: 1.811 uOhm cm
resistivity with boundaries: 4.307 uOhm cm
mean cosine: 0.78334
part of the rise from 3/4 to 4/5: 0.667
current within 30 deg, alpha = 0: 35.05 %
current within 30 deg, example: 40.28 %
current within 30 deg, strong limit: 43.75 %
finite grain D/l = 0.5: g 0.4212
finite grain D/l = 0.5: mean cosine 0.7808
diffuse 40 nm film, no boundaries: g 0.6839
same film, no boundaries: mean cosine 0.7753
same film with boundaries: g 0.3603
same film with boundaries: mean cosine 0.7893
coherent pair, excess of phase-averaged R/T at mu = 1: 25.0 %
coherent pairs, phase-averaged R/T: g 0.3313, mean 0.8088
transverse velocity x 0.9, alpha = 0: mean 0.7756
transverse velocity x 0.9, example: mean 0.8076
Fermi energy: 6.40 eV
kT/E_F at 300 K: 0.00404
success
```
